\section*{Activation Energy of Hole Auger Recombination into the Split-Off Band}

\section{What a device model needs}

A laser or photodiode simulation that includes Auger recombination and covers a range of temperatures needs a rule for changing the Auger coefficient with temperature. One choice is to multiply a room-temperature value by an exponential with a calculated activation energy. Another is to fit an Arrhenius slope and use that as the activation energy. These choices agree only if the temperature dependence of the prefactor is negligible. To decide, one needs both the kinematic threshold and the phase space just above it.

The process considered here destroys a conduction electron and two heavy holes and leaves one hole in the split-off band. The gap is $E_g$, the spin-orbit splitting is $\Delta$, and
\begin{equation}
D=E_g-\Delta,\qquad M=2m_h+m_c .
\label{eq:defs}
\end{equation}
The electron, heavy-hole and split-off masses are $m_c$, $m_h$ and $m_s$. All bands are isotropic and parabolic, with extrema at the zone centre. For $D>0$ and $M>m_s$ the activation energy will be shown to be
\begin{equation}
E_a=\frac{m_s}{2m_h+m_c-m_s}\,(E_g-\Delta).
\label{eq:result}
\end{equation}
Both inequalities matter: outside them the formula can give a negative energy, which no threshold can have.

\section{Conservation laws in the hole picture}

In electron language, a conduction electron of wave vector $\mathbf k_c$ fills an empty heavy-hole state $\mathbf k_1$, while a split-off electron at $\mathbf k_s$ rises into the empty heavy-hole state $\mathbf k_2$. Without umklapp, momentum conservation reads
\begin{equation}
\mathbf k_c+\mathbf k_s=\mathbf k_1+\mathbf k_2 .
\label{eq:kcons}
\end{equation}
A hole carries minus the momentum of its missing electron. Put $\mathbf p_c=\hbar\mathbf k_c$ and $\mathbf p_j=-\hbar\mathbf k_j$ for $j=1,2,s$. Equation \eqref{eq:kcons} becomes
\begin{equation}
\mathbf p_s=\mathbf p_c+\mathbf p_1+\mathbf p_2\equiv\mathbf P .
\label{eq:pcons}
\end{equation}

Measure electron energies from the heavy-hole band top. The two electrons have the same total energy before and after:
\begin{equation}
E_g+\frac{p_c^2}{2m_c}-\Delta-\frac{P^2}{2m_s}
=-\frac{p_1^2}{2m_h}-\frac{p_2^2}{2m_h}.
\label{eq:electronenergy}
\end{equation}
Moving the negative terms across gives
\begin{equation}
D+K=\frac{P^2}{2m_s},\qquad
K=\frac{p_c^2}{2m_c}+\frac{p_1^2+p_2^2}{2m_h}.
\label{eq:econs}
\end{equation}
The split-off hole thus receives the energy $D$ and all the initial kinetic energy.

For nondegenerate carriers at electron density $n_e$ and hole density $p$, the product of the three initial occupations is
\begin{equation}
f_cf_1f_2=\frac{n_e\,p^2}{N_cN_v^2}\,e^{-K/kT},
\label{eq:weight}
\end{equation}
where $N_c$ and $N_v$ are the effective densities of states. The gap does not appear in the exponential because the densities are fixed. The activation energy is therefore the smallest $K$ compatible with \eqref{eq:econs}.

\section{The minimum and its exceptions}

Let the initial particles have masses $m_i$ and velocities $\mathbf v_i=\mathbf p_i/m_i$, and let $\mathbf V=\mathbf P/M$. Define the internal energy
\begin{equation}
\varepsilon=\frac12\sum_i m_i|\mathbf v_i-\mathbf V|^2\ge0 .
\label{eq:internal}
\end{equation}
Expanding the square and using $\sum_i m_i\mathbf v_i=\mathbf P$,
\begin{equation}
\varepsilon=K-\mathbf V\cdot\mathbf P+\frac{MV^2}{2}
=K-\frac{P^2}{2M}.
\label{eq:split}
\end{equation}
Insert $K=P^2/2M+\varepsilon$ into \eqref{eq:econs} and write $P^2/2m_s=(M/m_s)P^2/2M$:
\begin{equation}
\left(\frac{M}{m_s}-1\right)\frac{P^2}{2M}=D+\varepsilon .
\label{eq:surface}
\end{equation}
For $M>m_s$, set
\begin{equation}
a=\frac{m_s}{M-m_s}>0 .
\label{eq:a}
\end{equation}
Then
\begin{equation}
\frac{P^2}{2M}=a(D+\varepsilon),\qquad
K=aD+(1+a)\varepsilon .
\label{eq:K}
\end{equation}
If $D>0$, the value $\varepsilon=0$ is allowed and minimises $K$. The minimum is $aD$, which proves \eqref{eq:result}. By \eqref{eq:internal}, the three initial particles then have equal velocities. Their shares of both momentum and kinetic energy are proportional to their masses.

If $D>0$ but $M\le m_s$, the left side of \eqref{eq:surface} is never positive while the right side is. The direct process is forbidden.

If $D<0$, equation \eqref{eq:econs} gives
\begin{equation}
K=|D|+\frac{P^2}{2m_s}\ge |D| .
\label{eq:negative}
\end{equation}
Equality is reached with $P=0$ and $\varepsilon=|D|$, so the activation energy is $\Delta-E_g$ for any mass ratio. For $M>m_s$ the activation energy vanishes at $E_g=\Delta$ and rises on either side, with slope $a$ in $|D|$ for $E_g>\Delta$ and slope one for $E_g<\Delta$.

These statements can be checked by diagonalising $P^2/2m_s-K$ relative to the positive quadratic form $K$. If its largest eigenvalue $\lambda$ is positive, then $D\le\lambda K$, so the minimum is $D/\lambda$. Of 300 random mass sets, 204 had $M>m_s$ and reproduced \eqref{eq:result} with equal velocities. The other 96 had no positive eigenvalue, as the forbidden case requires.

The final hole at threshold has energy
\begin{equation}
\frac{P^2}{2m_s}=D+E_a=\frac{M}{M-m_s}\,D ,
\label{eq:impact}
\end{equation}
measured from the split-off edge. Reversing the process gives impact ionisation: a split-off hole creates an electron and two heavy holes. Since its energy is $D+K$, minimising $K$ also minimises the energy it needs, and \eqref{eq:impact} is the ionisation threshold.

\section{Phase space and the Arrhenius slope}

The golden-rule rate sums \eqref{eq:weight} over the three initial momenta, with the squared matrix element and an energy delta function. The factors $N_c$ and $N_v$ normalise the momentum distributions. The Auger coefficient is therefore proportional to a thermal average. Take the squared matrix element to vary as $\varepsilon^n$ and define
\begin{equation}
F_n=\left\langle \varepsilon^n\,
\delta\!\left(D+K-\frac{P^2}{2m_s}\right)\right\rangle .
\label{eq:Fdef}
\end{equation}
A constant matrix element corresponds to $n=0$.

The nine scaled momentum components $p_{i\alpha}/\sqrt{m_ikT}$ are independent normal variables of unit variance. For each Cartesian direction, $P_\alpha/\sqrt{MkT}$ is their combination with coefficients $\sqrt{m_i/M}$, whose squares sum to one. An orthogonal rotation thus separates three components that make up $E_P=P^2/2M$ from six that make up $\varepsilon$. The two energies are independent, with densities
\begin{align}
w(E_P)&=\frac{2}{\sqrt\pi}\,
\frac{\sqrt{E_P}}{(kT)^{3/2}}\,e^{-E_P/kT},
\label{eq:wp}\\
w(\varepsilon)&=\frac{\varepsilon^2}{2(kT)^3}\,e^{-\varepsilon/kT}.
\label{eq:we}
\end{align}
For $M>m_s$, the argument of the delta function is $D+\varepsilon-E_P/a$, because $M/m_s-1=1/a$. Integrating over $E_P$ sets $E_P=a(D+\varepsilon)$ and supplies a factor $a$:
\begin{equation}
F_n=\frac{a}{\sqrt\pi(kT)^{9/2}}
\int_{\varepsilon_0}^{\infty}\! d\varepsilon\,
\varepsilon^{n+2}\sqrt{a(D+\varepsilon)}\;
e^{-[aD+(1+a)\varepsilon]/kT},
\label{eq:F}
\end{equation}
with $\varepsilon_0=\max(0,-D)$.

For $D>0$ and $kT\ll D$, the important $\varepsilon$ are of order $kT$, so the square root may be replaced by $\sqrt{aD}$. The remaining integral is a gamma function:
\begin{equation}
F_n\simeq\frac{a\sqrt{aD}}{\sqrt\pi}\,
\frac{\Gamma(n+3)}{(1+a)^{n+3}}\,
(kT)^{n-3/2}\,e^{-E_a/kT}.
\label{eq:low}
\end{equation}
Define the Arrhenius slope by $E_A=-d\ln F_n/d\beta$ with $\beta=1/kT$. Since $d\ln(kT)/d\beta=-kT$,
\begin{equation}
E_A\simeq E_a+\left(n-\frac32\right)kT .
\label{eq:slope}
\end{equation}
The matrix element changes the power of temperature but not the exponent $E_a$.

For $D<0$, put $\varepsilon=|D|+y$ in \eqref{eq:F}. The exponent becomes $-[|D|+(1+a)y]/kT$ and the square root becomes $\sqrt{ay}$. At low temperature $\varepsilon^{n+2}$ may be replaced by $|D|^{n+2}$, and the $y$ integral is proportional to $(kT)^{3/2}$. Hence
\begin{equation}
F_n\propto(kT)^{-3}e^{-|D|/kT},\qquad
E_A\simeq |D|-3kT .
\label{eq:negativeslope}
\end{equation}
At $kT=1$ meV and $D=-100$ meV, with the masses used below and $n=0$, the integral gives a slope of 97.03 meV, against 97 meV from \eqref{eq:negativeslope}.

The value of $n$ follows from symmetry in an isotropic model. At threshold all momenta are parallel, so every state has definite angular momentum about the common axis: $\pm3/2$ for heavy holes and $\pm1/2$ for the conduction and split-off bands. The Coulomb matrix element contains one conduction--heavy-hole overlap and one heavy-hole--split-off overlap, and both vanish there. Each grows linearly with a small misalignment angle. Their product is quadratic in the internal momenta, and its square, averaged over directions, varies as $\varepsilon^2$. Thus $n=2$ as $T\to0$, for direct and exchange terms alike. At higher temperature the angles need not be small, and a single power need not suffice.

\section{A 1.55 $\mu$m active layer}

Consider a bulk InGaAsP active layer. Rough typical parameters are $E_g=0.80$ eV, $\Delta=0.35$ eV, $m_c=0.045$, $m_h=0.46$ and $m_s=0.13$, with masses in units of the free-electron mass $m_0$. The gap corresponds to 1550 nm. From \eqref{eq:defs} and \eqref{eq:a},
\begin{equation}
D=0.45\ \mathrm{eV},\quad M=0.965,\quad
a=\frac{0.13}{0.965-0.13}=0.1557 .
\label{eq:numbers}
\end{equation}
Therefore
\begin{equation}
E_a=0.1557\times450\ \mathrm{meV}=70.1\ \mathrm{meV}
=1.12\times10^{-20}\ \mathrm{J}.
\label{eq:Eanum}
\end{equation}
The split-off hole emerges with $0.450+0.070=0.520$ eV and wave number 1.33 nm$^{-1}$. The electron supplies 4.7\% of the initial kinetic energy, or 3.3 meV, and each heavy hole supplies 33.4 meV.

At 300 K, $kT=25.85$ meV and $E_a/kT=2.71$, so the exponential does not dominate the prefactor. For $n=0$, equation \eqref{eq:slope} estimates the slope as $70.1-38.8=31.3$ meV; the full integral gives 32.9 meV. For $n=1$ the integral gives 59.2 meV. With a constant matrix element, the slope at 300 K is thus less than half the threshold energy, without contradicting \eqref{eq:result}. For $n=2$, the leading formula gives $70.1+12.9=83$ meV. That last number should not be used as an estimate at 300 K. The heavy-hole threshold energy is comparable with $kT$, so thermal misalignment is not small; the overlaps then grow more slowly than the $n=2$ law, which lowers the slope. The Coulomb factor, which falls as the momentum transfer grows, lowers it further. With overlaps from an isotropic eight-band Kane model and parabolic kinematics, the slope at 300 K is about 70 meV from the overlaps alone and about 56 meV when a weakly screened Coulomb factor (screening wave number 0.2 nm$^{-1}$) is included.

Direct sampling of the three-dimensional momenta checks the reduction to \eqref{eq:F}. At 300 K it gives $F_0=0.514$ eV$^{-1}$, against 0.517 eV$^{-1}$ from the integral. The low-temperature form \eqref{eq:low} gives 0.482 eV$^{-1}$, about 7\% below the integral.

Now heat the layer from 300 K to 358 K, holding densities and band parameters fixed. The exponential alone grows by a factor of 1.55. The full phase-space factor grows by 1.21 for $n=0$ and 1.44 for $n=1$. A simulation that uses $E_a$ in the exponential must therefore also carry the temperature-dependent prefactor belonging to its matrix element, which need not be a single power. If it uses a fitted slope instead, the prefactor is already partly included and must not be applied again.

\section{How far the model can be trusted}

The threshold changes when the bands are not parabolic. With $x=\hbar^2k^2/2m_0$, a three-level Kane Hamiltonian for the conduction, light-hole and split-off states is
\begin{equation}
H=\begin{pmatrix}
E_g+rx&\sqrt{2E_Px/3}&\sqrt{E_Px/3}\\
\sqrt{2E_Px/3}&-x/m_h&0\\
\sqrt{E_Px/3}&0&-\Delta-x/m_h
\end{pmatrix}.
\label{eq:kane}
\end{equation}
Here $E_P$ measures the interband coupling, and $r$ combines the free-electron kinetic term with the effect of remote bands. The terms $-x/m_h$ do the same for the two valence states, which are assumed to share the heavy-hole value. Second-order perturbation theory at small $x$ gives the edge masses
\begin{align}
\frac1{m_s}&=\frac1{m_h}+\frac{E_P}{3(E_g+\Delta)},
\label{eq:msedge}\\
\frac1{m_c}&=r+\frac{E_P}{3}
\left(\frac2{E_g}+\frac1{E_g+\Delta}\right).
\label{eq:mcedge}
\end{align}
The chosen masses require $E_P=19.0$ eV and $r=0.84$. With heavy holes kept parabolic, the threshold kinetic energy falls from 70.1 to 52.8 meV, a reduction of 25\% relative to the parabolic value. The size of this reduction depends on the assumed remote-band terms. Keeping the same three edge masses but taking $E_P=25$ eV, with isotropic remote terms adjusted to match, gives 46.6 meV. Making the split-off band alone nonparabolic gives the same 52.8 meV.

The reason can be read from the threshold wave number, which falls to 1.156 nm$^{-1}$. A parabolic split-off band would there have energy $0.520(1.156/1.332)^2=0.39$ eV, whereas the Kane band has $0.450+0.053=0.503$ eV. The band rises faster than its edge parabola, so the required energy is reached with less momentum.

The threshold also depends on the heavy-hole mass. Rough isotropic values of 0.35 and 0.65, used to represent different crystal directions, give 95 and 48 meV. This range shows the sensitivity; it is not an anisotropic threshold calculation.

At electron and hole densities of $2\times10^{18}$ cm$^{-3}$ and 300 K, the electron Fermi level of the parabolic band lies 124 meV above the conduction edge, so the electrons are strongly degenerate. Nonparabolicity lowers this level somewhat without removing the degeneracy. The hole level remains 33 meV outside the heavy-hole band. Fermi--Dirac sampling with $n=0$ nevertheless lowers $F_0$ by only about 4\%, and its growth to 358 K is about 1.17 instead of 1.21; both sampled values are uncertain by about one per cent. These small changes belong to the constant matrix element. With $n=2$, the same degenerate occupations at 300 K raise the average $F_2$ by a factor of about 2.2. Because the $n=2$ law overstates the growth of the matrix element at 300 K, this factor is too large for the layer; eight-band overlaps give about 1.9, or about 1.5 with the weakly screened Coulomb factor. Boltzmann statistics therefore cannot be assumed adequate for this layer.

A rough gap slope of $-0.35$ meV/K lowers the gap by 20 meV over the same heating, with $\Delta$ and the masses held fixed. Since $dE_a/dE_g=a$, the activation energy falls by 3.2 meV. For $n=0$ and Boltzmann statistics the growth factor rises from 1.21 to 1.31. Even a small shift in $E_a$ is thus visible in the temperature dependence.

Scattering of the final hole relaxes the sharp threshold. For an assumed lifetime of 50 fs, the Lorentzian energy width is 13 meV. With $n=0$ and the band parameters held fixed, this broadening raises $F_0$ by 1.5\% at 300 K but multiplies it by 2.4 at 100 K. The large factor at 100 K comes mostly from Lorentzian tails more than 100 meV away from energy conservation, where a constant lifetime is not a reliable description. A Gaussian of the same full width at half maximum changes $F_0$ by less than 1\% at either temperature. The factor 2.4 therefore shows sensitivity to the assumed line shape, not the size of a real effect, and it does not replace a phonon-assisted rate.

For a real 1.55 $\mu$m device, the gap, splitting and masses above are typical in size but depend on composition and strain. In a strained quantum well, subbands and confinement change both the masses and momentum conservation; that change is not sized here. Even for a bulk layer, the Kane models used here lower the threshold by 17 to 24 meV as $E_P$ goes from 19 to 25 eV at fixed edge masses. A value near 70 meV should therefore be read as the parabolic-band result for these masses, not as a predicted measured slope. No absolute Auger coefficient follows, because the Coulomb matrix element has not been evaluated. The remaining values are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
gap Eg = 0.80 eV, splitting Delta = 0.35 eV
emission wavelength = 1550 nm
masses mc, mh, ms = 0.045, 0.46, 0.13 m0
D = Eg - Delta = 0.450 eV
M = 2mh + mc = 0.965 m0
mass factor a = 0.1557
activation energy Ea = 70.06 meV = 1.122e-20 J
split-off hole energy at threshold = 0.5201 eV
same, from valence-band top = 0.8701 eV
threshold wave number = 1.332 nm^-1
fraction of 2 pi/lattice constant = 0.124
  (lattice constant = 0.587 nm)
electron share of P and K = 0.0466
electron energy at threshold = 3.27 meV
each heavy-hole energy = 33.40 meV
check P^2/(2 ms) = 0.5201 eV
random mass sets allowed, forbidden = 204, 96
kT at 300 K = 25.85 meV, at 358 K = 30.85 meV
Ea/kT at 300 K = 2.710
F(n=0), 300 K: integral = 0.5166, sampled = 0.5138 eV^-1
F(n=1), 300 K: integral = 0.03540, sampled = 0.03526
F(n=0), low-T formula at 300 K = 0.4822 eV^-1
Arrhenius slope at 300 K, n=0: 32.93 meV
Arrhenius slope at 300 K, n=1: 59.24 meV
slope at kT = 1 meV, n=0: 68.563 meV
slope at kT = 1 meV, n=1: 69.564 meV
slope for D = -100 meV, kT = 1 meV: 97.026 meV
Growth factors from 300 K to 358 K:
  exponential alone = 1.551
  F with n=0 = 1.205
  F with n=1 = 1.442
  F with n=0 and gap shrinkage = 1.309
  F with n=0, Fermi-Dirac = 1.17
gap slope = -0.35 meV/K, shift = -20.3 meV
resulting shift of Ea = -3.16 meV
Kane energy EP = 19.04 eV, remote term = 0.838
Ea, nonparabolic split-off band only = 52.78 meV
Ea, both bands nonparabolic = 52.77 meV
nonparabolic threshold wave number = 1.156 nm^-1
Ea for mh = 0.35: 95.12 meV
Ea for mh = 0.65: 48.15 meV
electron and hole density = 2.0e+18 cm^-3
electron Fermi level above edge, 300 K = 124.0 meV
hole Fermi level into band, 300 K = -33.0 meV
F Fermi-Dirac / F Boltzmann, 300 K = 0.96
lifetime = 50 fs, width = 13.16 meV
F broadened / F sharp at 300 K = 1.015
F broadened / F sharp at 100 K = 2.388
\end{verbatim}
